# A donor's second electron is unbound with one shared exponential but bound with a symmetrized two-exponent function: a program that tests the result

```python
"""
Negative donor: two electrons bound to one hydrogenic donor.
Result under test: exp(-z(r1+r2)) gives at best -(11/16)^2 Ha*, above the
threshold -1/2 Ha*, while exp(-a r1-b r2)+exp(-b r1-a r2) gives a binding of
about 0.027 Ry*.  Ha* = 2 Ry* is the effective hartree, a* the effective bohr.
Symbols: z = (a+b)/2, d = (a-b)/(a+b), q = 1-d^2 = 4ab/(a+b)^2.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize, minimize_scalar


def unit_gauss(n):
    x, w = np.polynomial.legendre.leggauss(n)
    return (x + 1) / 2, w / 2


X_OUT, W_OUT = unit_gauss(90)
X_IN, W_IN = unit_gauss(60)


def quadrature_energy(psi, slowest):
    """Energy of psi(r1,r2) from its definition; slowest = smallest exponent."""
    rmax = 20 / slowest
    big = rmax * X_OUT[:, None]
    small = big * X_IN[None, :]
    weight = rmax * W_OUT[:, None] * W_IN[None, :] * big**3 * small**2
    step = 1e-20
    norm = energy = 0.0
    for r1, r2 in ((big, small), (small, big)):
        f = psi(r1, r2)
        d1 = np.imag(psi(r1 + 1j * step, r2)) / step
        d2 = np.imag(psi(r1, r2 + 1j * step)) / step
        potential = 1 / big - 1 / r1 - 1 / r2
        norm += np.sum(weight * f**2)
        energy += np.sum(weight * ((d1**2 + d2**2) / 2 + potential * f**2))
    return energy / norm


def pair_function(a, b, symmetrized=True):
    if symmetrized:
        return lambda x, y: np.exp(-a * x - b * y) + np.exp(-b * x - a * y)
    return lambda x, y: np.exp(-a * x - b * y)


def formula_energy(a, b, symmetrized=True):
    overlap = 8 * (a * b)**1.5 / (a + b)**3
    h_sum = a**2 / 2 - a + b**2 / 2 - b
    h_ab = overlap * (a * b - a - b) / 2
    coulomb = a * b * (a**2 + 3 * a * b + b**2) / (a + b)**3
    exchange = 5 * (a + b) * overlap**2 / 16
    if not symmetrized:
        return h_sum + coulomb
    return (h_sum + 2 * overlap * h_ab + coulomb + exchange) / (1 + overlap**2)


def closed_energy(q):
    top = 16 - 4 * q - q**2 + 11 * q**3
    return -top**2 / (256 * (1 + q**3) * (2 - q + q**4))


def closed_product_energy(q):
    return -(16 - 4 * q - q**2)**2 / (256 * (2 - q))


def best_scale_energy(q, symmetrized=True):
    """Direct quadrature, minimized over the mean exponent z at fixed q."""
    d = np.sqrt(1 - q)

    def energy(z):
        a, b = z * (1 + d), z * (1 - d)
        return quadrature_energy(pair_function(a, b, symmetrized), b)
    return minimize_scalar(energy, bounds=(0.3, 1.0), method="bounded",
                           options={"xatol": 1e-8}).fun


# Shell theorem: angular average of the repulsion is 1/(larger radius)
average = quad(lambda c: 0.5 / np.sqrt(1 + 2.5**2 - 5 * c), -1, 1)[0]
assert abs(average - 1 / 2.5) < 1e-10

# Matrix-element formulas against quadrature, with and without symmetrization
for a_test, b_test in ((1.3, 0.4), (0.9, 0.6), (1.04, 0.28)):
    for sym in (True, False):
        direct = quadrature_energy(pair_function(a_test, b_test, sym), b_test)
        assert abs(direct - formula_energy(a_test, b_test, sym)) < 1e-8

# One-variable formulas against direct minimization over the scale
for q_test in (0.3, 2 / 3, 0.9):
    assert abs(best_scale_energy(q_test) - closed_energy(q_test)) < 1e-8
    assert abs(best_scale_energy(q_test, False)
               - closed_product_energy(q_test)) < 1e-8

# Shared exponent
shared = minimize_scalar(
    lambda z: quadrature_energy(lambda x, y: np.exp(-z * (x + y)), z),
    bounds=(0.4, 1.0), method="bounded", options={"xatol": 1e-8})
assert abs(shared.x - 11 / 16) < 1e-5
assert abs(shared.fun + (11 / 16)**2) < 1e-9 and shared.fun > -0.5

# Splitting the exponents lowers the energy by (33/128) d^2 at first
gain = [(shared.fun - best_scale_energy(1 - d**2)) / d**2 for d in (0.05, 0.1)]
split_gain = (4 * gain[0] - gain[1]) / 3
assert abs(split_gain - 33 / 128) < 1e-3

# Optimum of the symmetrized function, by formula and by direct search
optimum = minimize_scalar(closed_energy, bounds=(0.4, 0.95), method="bounded",
                          options={"xatol": 1e-10})
q_best, e_best = optimum.x, optimum.fun
d_best = np.sqrt(1 - q_best)
z_best = ((16 - 4 * q_best - q_best**2 + 11 * q_best**3)
          / (16 * (2 - q_best + q_best**4)))
a_best, b_best = z_best * (1 + d_best), z_best * (1 - d_best)
search = minimize(
    lambda p: quadrature_energy(pair_function(*p), min(p)), [1.0, 0.35],
    method="Nelder-Mead", options={"xatol": 1e-6, "fatol": 1e-11})
assert abs(search.fun - e_best) < 1e-8
assert np.allclose(sorted(search.x), [b_best, a_best], atol=1e-4)
binding = 2 * (-0.5 - e_best)
assert abs(binding - 0.027) < 0.0005

# Exact rational bound, stationary points and window of binding
q_sym = sp.symbols("q")
rational_energy = closed_energy(sp.Rational(2, 3))
assert rational_energy == -sp.Rational(35643, 69440)
assert rational_energy < -sp.Rational(1, 2)
slope_top = sp.numer(sp.together(sp.diff(closed_energy(q_sym), q_sym)))
stationary = sp.Poly(slope_top, q_sym).count_roots(sp.Rational(1, 1000), 1)
assert stationary == 2
window = [brentq(lambda q: closed_energy(q) + 0.5, *span, xtol=1e-13)
          for span in ((0.12, 0.4), (0.7, 1.0))]
margin = [-128, 121, -22, -87, 104, -16]
assert max(abs(np.polyval(margin, q)) for q in window) < 1e-7
q_scan = np.linspace(0.001, 1, 2000)
assert np.array_equal(np.polyval(margin, q_scan) > 0,
                      closed_energy(q_scan) < -0.5)
assert np.all(closed_product_energy(q_scan) > -0.5)

# One shared orbital made of two exponentials


def shared_orbital_energy(p):
    a, b, c = abs(p[0]), abs(p[1]), p[2]
    return quadrature_energy(
        lambda x, y: (np.exp(-a * x) + c * np.exp(-b * x))
        * (np.exp(-a * y) + c * np.exp(-b * y)), min(a, b))


orbital = minimize(shared_orbital_energy, [1.0, 0.45, 0.3],
                   method="Nelder-Mead",
                   options={"xatol": 1e-4, "fatol": 1e-8, "maxiter": 250})
assert -0.5 < orbital.fun < shared.fun


def correlated_energy(alpha, powers, repulsion=1.0):
    """Lowest energy in exp(-alpha s) s^i t^j u^k;
    s = r1+r2, t = |r1-r2|, u = distance between the electrons."""
    x, wx = np.polynomial.laguerre.laggauss(22)
    y, wy = unit_gauss(13)
    s, yy, zz = np.meshgrid(x / (2 * alpha), y, y, indexing="ij")
    u = s * yy
    t = u * zz
    w = wx[:, None, None] * wy[None, :, None] * wy[None, None, :] * s * u
    s, t, u, w = (v.ravel() for v in (s, t, u, w))
    f = np.array([s**i * t**j * u**k for i, j, k in powers])
    fs = np.array([i * s**max(i - 1, 0) * t**j * u**k
                   for i, j, k in powers]) - alpha * f
    ft = np.array([j * s**i * t**max(j - 1, 0) * u**k for i, j, k in powers])
    fu = np.array([k * s**i * t**j * u**max(k - 1, 0) for i, j, k in powers])
    volume = w * u * (s**2 - t**2)
    overlap = (f * volume) @ f.T
    ham = sum((g * volume) @ g.T for g in (fs, ft, fu))
    cross = ((fu * w * s * (u**2 - t**2)) @ fs.T
             + (fu * w * t * (s**2 - u**2)) @ ft.T)
    ham = ham + cross + cross.T
    ham += (f * w * (repulsion * (s**2 - t**2) - 4 * s * u)) @ f.T
    scale = 1 / np.sqrt(np.diag(overlap))
    overlap = overlap * np.outer(scale, scale)
    ham = ham * np.outer(scale, scale)
    values, vectors = eigh(overlap)
    keep = values > 1e-10
    basis = vectors[:, keep] / np.sqrt(values[keep])
    return np.linalg.eigvalsh(basis.T @ ham @ basis)[0]


full_powers = [(i, j, k) for i in range(6) for j in (0, 2, 4)
               for k in range(6) if i + j + k <= 5]
radial_powers = [(i, j, 0) for i in range(7) for j in range(7) if i + j <= 6]
assert abs(correlated_energy(1.0, full_powers, 0.0) + 1) < 1e-5
assert abs(correlated_energy(11 / 16, [(0, 0, 0)]) - shared.fun) < 1e-8
e_full, e_radial = (
    minimize_scalar(lambda al: correlated_energy(al, powers),
                    bounds=(0.45, 1.1), method="bounded",
                    options={"xatol": 1e-3}).fun
    for powers in (full_powers, radial_powers))
assert e_full < e_radial < e_best
binding_full, binding_radial = (2 * (-0.5 - e) for e in (e_full, e_radial))
assert binding_full > 1.8 * binding
assert binding_full - binding_radial > 5 * (binding_radial - binding)

# Density at the donor in the two-exponent function, relative to the neutral donor
overlap_best = q_best**1.5
contact_ratio = ((a_best**3 + b_best**3
                  + 2 * overlap_best * (a_best * b_best)**1.5)
                 / (1 + overlap_best**2))
r_grid = 20 / b_best * X_OUT
r_weight = 4 * np.pi * r_grid**2 * W_OUT * 20 / b_best
psi_best = pair_function(a_best, b_best)
norm_best = r_weight @ psi_best(r_grid[:, None], r_grid[None, :])**2 @ r_weight
density_zero = 2 * r_weight @ psi_best(0.0, r_grid)**2 / norm_best
assert abs(np.pi * density_zero - contact_ratio) < 1e-8

# Worked example: rough typical GaAs parameters
mass_ratio, eps_static, eps_high = 0.067, 12.9, 10.9
phonon_mev, gap_ev, cell_shift_mev = 36.0, 1.5, 0.1
donor_cm3, charged_cm3, free_cm3 = 1e13, 1e12, 1e11
mass = mass_ratio * const.m_e
permittivity = eps_static * const.epsilon_0
length = 4 * np.pi * permittivity * const.hbar**2 / (mass * const.e**2)
rydberg = const.hbar**2 / (2 * mass * length**2)
assert abs(rydberg / (const.e**2 / (8 * np.pi * permittivity * length)) - 1) < 1e-12
mev = const.e / 1000
ry_mev = rydberg / mev
binding_mev, full_mev = binding * ry_mev, binding_full * ry_mev
outer_nm = 1.5 / b_best * length * 1e9
inner_nm = 1.5 / a_best * length * 1e9


def band_density(temperature):
    return 2 * (mass * const.k * temperature
                / (2 * np.pi * const.hbar**2))**1.5


state_integral = quad(lambda x: np.sqrt(x) * np.exp(-x), 0, np.inf)[0]
from_states = ((2 * mass * const.k * 4.2 / const.hbar**2)**1.5
               * state_integral / (2 * np.pi**2))
assert abs(from_states / band_density(4.2) - 1) < 1e-7


def charged_ratio(temperature, energy_mev):
    """Negative over neutral donors: spin weights 1 and 2, dilute electrons,
    interactions between charged donors neglected."""
    return (0.5 * free_cm3 * 1e6 / band_density(temperature)
            * np.exp(energy_mev * mev / (const.k * temperature)))


debye_nm = 1e9 * np.sqrt(permittivity * const.k * 0.3
                         / (free_cm3 * 1e6 * const.e**2))
donor_spacing = (donor_cm3 * 1e6)**(-1 / 3)
charged_spacing = (charged_cm3 * 1e6)**(-1 / 3)
field = const.e / (4 * np.pi * permittivity * charged_spacing**2)
field_eff = field * const.e * length / (2 * rydberg)
kappa = np.sqrt(binding)
tunnel_exponent = 2 * kappa**3 / (3 * field_eff)
barrier_end = binding / 2 / field_eff
wkb = 2 * barrier_end * quad(
    lambda x: np.sqrt(max(binding * (1 - x), 0.0)), 0, 1)[0]
assert abs(wkb / tunnel_exponent - 1) < 1e-6
hydrogen_ry_mev = const.physical_constants[
    "Rydberg constant times hc in eV"][0] * 1000
polaron = ((1 / eps_high - 1 / eps_static)
           * np.sqrt(hydrogen_ry_mev * mass_ratio / phonon_mev))

print(f"shared exponent, best z: {shared.x:.4f} 1/a*")
print(f"shared exponent, energy: {shared.fun:.6f} Ha*")
print(f"shared exponent, energy above threshold: {2*shared.fun+1:.4f} Ry*")
print(f"energy gain per d^2 on splitting: {split_gain:.4f} Ha*")
print(f"energy at q=2/3, exact fraction: {rational_energy} Ha*")
print(f"energy at q=2/3: {float(rational_energy):.6f} Ha*")
print(f"binding at q=2/3: {-1-2*float(rational_energy):.5f} Ry*")
print(f"window of binding in q: {window[0]:.4f} to {window[1]:.4f}")
print(f"stationary points for 0.001<q<1: {stationary}")
print(f"best q: {q_best:.4f}; best d: {d_best:.4f}")
print(f"best mean exponent z: {z_best:.4f} 1/a*")
print(f"best a: {a_best:.4f} 1/a*; best b: {b_best:.4f} 1/a*")
print(f"orbital overlap S at optimum: {overlap_best:.4f}")
print(f"two-exponent energy: {e_best:.6f} Ha*")
print(f"two-exponent binding: {binding:.5f} Ry*")
print(f"unsymmetrized energy at q=2/3: {closed_product_energy(2/3):.6f} Ha*")
print(f"shared two-exponential orbital, energy: {orbital.fun:.5f} Ha*")
print(f"radial basis size: {len(radial_powers)} functions")
print(f"radial basis, binding: {binding_radial:.4f} Ry*")
print(f"basis with r12, size: {len(full_powers)} functions")
print(f"basis with r12, energy: {e_full:.5f} Ha*")
print(f"basis with r12, binding: {binding_full:.4f} Ry*")
print(f"input mass: {mass_ratio} m_e; static permittivity: {eps_static}")
print(f"effective Rydberg: {ry_mev:.3f} meV")
print(f"effective Bohr radius: {length*1e9:.2f} nm")
print(f"shared-exponent deficit: {(2*shared.fun+1)*ry_mev:.3f} meV")
print(f"two-exponent binding: {binding_mev:.3f} meV")
print(f"binding with r12: {full_mev:.3f} meV")
print(f"two-exponent binding / k_B: {binding_mev*mev/const.k:.2f} K")
print(f"mean radius of orbital a: {inner_nm:.1f} nm")
print(f"mean radius of orbital b: {outer_nm:.1f} nm")
print(f"input free-electron density: {free_cm3:.0e} cm^-3")
for temp in (0.3, 4.2):
    print(f"band density of states at {temp} K: {band_density(temp)/1e6:.2e} cm^-3")
    print(f"D-/D0 at {temp} K, two-exponent binding: {charged_ratio(temp, binding_mev):.2e}")
    print(f"D-/D0 at {temp} K, binding with r12: {charged_ratio(temp, full_mev):.2e}")
print(f"Debye length at 0.3 K: {debye_nm:.0f} nm")
print(f"input donor density: {donor_cm3:.0e} cm^-3")
print(f"donor spacing n^(-1/3): {donor_spacing*1e9:.0f} nm")
print(f"input charged-impurity density: {charged_cm3:.0e} cm^-3")
print(f"charged-impurity spacing: {charged_spacing*1e9:.0f} nm")
print(f"field of one charge at that spacing: {field/100:.2f} V/cm")
print(f"tunnelling exponent, two-exponent binding, uniform field of that strength: {tunnel_exponent:.1f}")
print(f"tunnelling factor exp(-exponent): {np.exp(-tunnel_exponent):.1e}")
print(f"input high-frequency permittivity: {eps_high}; phonon: {phonon_mev} meV")
print(f"polaron coupling: {polaron:.3f}; mass shift: {100*polaron/6:.1f} %")
print(f"input gap: {gap_ev} eV; kinetic energy/gap: {-2*e_best*ry_mev/gap_ev/10:.2f} %")
print(f"contact density, two-exponent function over D0: {contact_ratio:.4f}")
print(f"input central-cell shift of D0: {cell_shift_mev} meV")
print(f"resulting change of binding, two-exponent function: {cell_shift_mev*(contact_ratio-1):.4f} meV")
print("every check passed")
```

Running it gives:

```
shared exponent, best z: 0.6875 1/a*
shared exponent, energy: -0.472656 Ha*
shared exponent, energy above threshold: 0.0547 Ry*
energy gain per d^2 on splitting: 0.2578 Ha*
energy at q=2/3, exact fraction: -35643/69440 Ha*
energy at q=2/3: -0.513292 Ha*
binding at q=2/3: 0.02658 Ry*
window of binding in q: 0.1817 to 0.8677
stationary points for 0.001<q<1: 2
best q: 0.6732; best d: 0.5717
best mean exponent z: 0.6612 1/a*
best a: 1.0392 1/a*; best b: 0.2832 1/a*
orbital overlap S at optimum: 0.5523
two-exponent energy: -0.513303 Ha*
two-exponent binding: 0.02661 Ry*
unsymmetrized energy at q=2/3: -0.486690 Ha*
shared two-exponential orbital, energy: -0.48782 Ha*
radial basis size: 28 functions
radial basis, binding: 0.0289 Ry*
basis with r12, size: 34 functions
basis with r12, energy: -0.52771 Ha*
basis with r12, binding: 0.0554 Ry*
input mass: 0.067 m_e; static permittivity: 12.9
effective Rydberg: 5.478 meV
effective Bohr radius: 10.19 nm
shared-exponent deficit: 0.300 meV
two-exponent binding: 0.146 meV
binding with r12: 0.304 meV
two-exponent binding / k_B: 1.69 K
mean radius of orbital a: 14.7 nm
mean radius of orbital b: 54.0 nm
input free-electron density: 1e+11 cm^-3
band density of states at 0.3 K: 1.38e+13 cm^-3
D-/D0 at 0.3 K, two-exponent binding: 1.02e+00
D-/D0 at 0.3 K, binding with r12: 4.57e+02
band density of states at 4.2 K: 7.21e+14 cm^-3
D-/D0 at 4.2 K, two-exponent binding: 1.04e-04
D-/D0 at 4.2 K, binding with r12: 1.60e-04
Debye length at 0.3 K: 429 nm
input donor density: 1e+13 cm^-3
donor spacing n^(-1/3): 464 nm
input charged-impurity density: 1e+12 cm^-3
charged-impurity spacing: 1000 nm
field of one charge at that spacing: 1.12 V/cm
tunnelling exponent, two-exponent binding, uniform field of that strength: 27.9
tunnelling factor exp(-exponent): 7.9e-13
input high-frequency permittivity: 10.9; phonon: 36.0 meV
polaron coupling: 0.072; mass shift: 1.2 %
input gap: 1.5 eV; kinetic energy/gap: 0.37 %
contact density, two-exponent function over D0: 1.0126
input central-cell shift of D0: 0.1 meV
resulting change of binding, two-exponent function: 0.0013 meV
every check passed
```
